**Shared-denominator occupation of oxygen sites by charged vacancies**

The program tests c_q = N x_q/(1 + Σx_r) with x_q = g_q exp(−E_q/kT), where c_q is the concentration of vacancies of charge q = 0, 1, 2, N the oxygen site density, g_q the internal degeneracy and E_q the formation free energy without configurational entropy. It asserts that the formula and its response to energy changes agree with an enumeration of all microstates of six sites. It also asserts agreement with the most probable composition of 120 sites within the limits set by whole numbers, with the vacancy chemical potential from log-factorials, and with the global minimum of the grand potential at 200 random compositions. For a grain boundary in SrTiO3 with rough parameters, the once-integrated Poisson equation is compared with quadrature and with a direct integration of the differential equation. In the dimensionless case the dilute law, separate denominators and the shared denominator give 7.016, 1.998 and 0.875 vacancies per site. If the electric potential of the boundary core is ignored (flat band), the dilute law gives 3587 vacancies per site and the shared formula 0.9997, nearly all of them doubly charged. Once the core potential, taken as uniform across the core, is solved with frozen acceptors, it reaches 0.575 V and the occupation falls to about 0.6%; with mobile acceptors the occupation is about 6%.

## Numerical check

```python
"""Shared-denominator occupation of oxygen sites by charged vacancies.

Result under test: c_q = N x_q / (1 + sum_r x_r), x_q = g_q exp(-E_q/kT),
for vacancy charges q = 0, 1, 2 on N equivalent oxygen sites per volume.
E_q: formation free energy without configurational entropy; g_q: internal
degeneracy; theta_q = c_q/N: site fraction; phi: local electric potential.
The total is below N because every site is counted once.
Application: grain-boundary core in acceptor-doped SrTiO3 (rough parameters).
Units there: eV, V, cm, K; number densities in cm^-3.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

charge = np.array([0, 1, 2])
degeneracy = np.array([1.0, 2.0, 1.0])


def weights(energy, kt):
    return degeneracy * np.exp(-np.asarray(energy) / kt)


def shared(energy, kt):
    x = weights(energy, kt)
    return x / (1 + x.sum())


# ---------- Dimensionless model, energies in units of kT ----------
model_energy = np.array([0.0, -0.5, -1.0])
theta = shared(model_energy, 1.0)

# Every microstate of six sites; the two spins of V+ are listed separately.
n_small = 6
state_label = np.array([-1, 0, 1, 1, 2])
state_energy = np.concatenate(([0.0], model_energy[[0, 1, 1, 2]]))
configs = np.array(list(product(range(5), repeat=n_small)))
prob = np.exp(-state_energy[configs].sum(axis=1))
prob /= prob.sum()
counts = np.array([(state_label[configs] == q).sum(axis=1) for q in charge])
mean_counts = counts @ prob
enumerated = mean_counts / n_small
covariance = ((counts * prob) @ counts.T
              - np.outer(mean_counts, mean_counts)) / n_small
assert np.allclose(enumerated, theta, rtol=1e-10)
assert np.allclose(covariance, np.diag(theta) - np.outer(theta, theta),
                   atol=1e-10)
step = 1e-5
response = np.array([
    -(shared(model_energy + step * row, 1.0)
      - shared(model_energy - step * row, 1.0)) / (2 * step)
    for row in np.eye(3)]).T
assert np.allclose(response, covariance, atol=1e-8)

# Most probable composition of 120 sites from exact factorials.
n_sites = 120
grid = np.indices((n_sites + 1,) * 3).reshape(3, -1)
grid = grid[:, grid.sum(axis=0) <= n_sites]
host = n_sites - grid.sum(axis=0)
log_count = (gammaln(n_sites + 1) - gammaln(host + 1)
             - gammaln(grid + 1).sum(axis=0) + np.log(degeneracy) @ grid)
mode = grid[:, np.argmax(log_count - model_energy @ grid)]
entropy_mode = grid[:, np.argmax(log_count)]
# A multinomial mode with four classes lies within these exact limits.
assert np.all(mode - n_sites * theta > -1 - 1e-9)
assert np.all(mode - n_sites * theta <= 3 * theta + 1e-9)
assert np.array_equal(entropy_mode,
                      n_sites * degeneracy / (1 + degeneracy.sum()))
assert np.max(np.abs(mode - entropy_mode)) > 5


# Chemical potential of a vacancy from adding one to a large crystal.
def large_free_energy(n, total):
    log_w = (gammaln(total + 1) - gammaln(total - n.sum() + 1)
             - gammaln(n + 1).sum() + n @ np.log(degeneracy))
    return n @ model_energy - log_w


total_sites = 1.0e6
trial = np.array([1.0e5, 2.0e5, 3.0e5])
for i in range(3):
    added = large_free_energy(trial + np.eye(3)[i], total_sites)
    difference = added - large_free_energy(trial, total_sites)
    formula = model_energy[i] + np.log(
        trial[i] / (degeneracy[i] * (total_sites - trial.sum())))
    assert abs(difference - formula) < 5e-5  # finite size, order 1/n

# Global minimum: excess grand potential is a relative entropy.
rng = np.random.default_rng(3)
best = np.append(1 - theta.sum(), theta)
omega_min = -np.log1p(weights(model_energy, 1.0).sum())
for sample in rng.dirichlet(np.ones(4), size=200):
    omega = (sample[1:] @ model_energy + sample[0] * np.log(sample[0])
             + sample[1:] @ np.log(sample[1:] / degeneracy))
    excess = omega - omega_min
    assert excess > 0
    assert abs(excess - sample @ np.log(sample / best)) < 1e-10

x_model = weights(model_energy, 1.0)
separate = x_model / (1 + x_model)
assert separate.sum() > 1 > theta.sum()

# ---------- SrTiO3 grain boundary, rough typical parameters ----------
temperature = 1000.0
kt = const.k * temperature / const.e
lattice_nm = 0.39
cell_density = 1 / (lattice_nm * 1e-7) ** 3
site_density = 3 * cell_density
gap = 2.6
level_plus_neutral = 2.5
level_double_plus = 2.3
neutral_energy = 3.2
band_states = 1.0e21
acceptors = 1.0e19
permittivity = 90.0
segregation = 1.5
core_width = 0.8e-7
e_over_eps = const.e / (const.epsilon_0 * permittivity) * 100  # V cm


def formation(fermi):
    single = neutral_energy - (level_plus_neutral - fermi)
    double = single - (level_double_plus - fermi)
    return np.array([neutral_energy, single, double])


def carriers(fermi):
    electrons = band_states * np.exp(-(gap - fermi) / kt)
    holes = band_states * np.exp(-fermi / kt)
    return electrons, holes


def net_charge(fermi, phi=0.0, gain=0.0, recipe=shared, mobile=False):
    """Charge density in units of e; phi raises the local Fermi level."""
    fractions = recipe(formation(fermi + phi) - gain, kt)
    electrons, holes = carriers(fermi + phi)
    fixed = acceptors * (np.exp(phi / kt) if mobile else 1.0)
    return site_density * charge @ fractions + holes - electrons - fixed


bulk_fermi = brentq(net_charge, 0.3, 2.3, xtol=1e-14)
bulk_energy = formation(bulk_fermi)
bulk_theta = shared(bulk_energy, kt)
bulk_n, bulk_p = carriers(bulk_fermi)


def field_integral(phi, mobile=False):
    """Minus the integral of net charge over potential, from 0 to phi."""
    x_here = weights(formation(bulk_fermi + phi), kt).sum()
    x_bulk = weights(bulk_energy, kt).sum()
    electrons, holes = carriers(bulk_fermi + phi)
    fixed = acceptors * (kt * np.expm1(phi / kt) if mobile else phi)
    return (site_density * kt * (np.log1p(x_here) - np.log1p(x_bulk))
            + kt * (electrons + holes - bulk_n - bulk_p) + fixed)


def field(phi, mobile=False):
    return np.sqrt(2 * e_over_eps * field_integral(phi, mobile))


def barrier(gain, recipe=shared, mobile=False):
    def gauss(phi):
        core = core_width * net_charge(bulk_fermi, phi, gain, recipe, mobile)
        return core - 2 * field(phi, mobile) / e_over_eps
    return brentq(gauss, 1e-3, 1.5, xtol=1e-13)


def core_fractions(phi, gain=segregation):
    return shared(formation(bulk_fermi + phi) - gain, kt)


flat_energy = bulk_energy - segregation
flat_dilute = weights(flat_energy, kt).sum()
flat_shared = shared(flat_energy, kt).sum()
phi_core = barrier(segregation)
phi_dilute = barrier(segregation, recipe=weights)
phi_mobile = barrier(segregation, mobile=True)
core_theta = core_fractions(phi_core)
core_total = core_theta.sum()
mobile_total = core_fractions(phi_mobile).sum()
core_field = field(phi_core)

# First integral against direct quadrature of the charge density.
for top, mobile in ((phi_core, False), (phi_mobile, True)):
    numeric = -quad(lambda v: net_charge(bulk_fermi, v, mobile=mobile),
                    0, top, epsabs=0, epsrel=1e-9, limit=200)[0]
    assert abs(numeric / field_integral(top, mobile) - 1) < 1e-6

# Second-order Poisson equation integrated from the bulk to the core.
dv = 1e-5
slope = (net_charge(bulk_fermi, dv) - net_charge(bulk_fermi, -dv)) / (2 * dv)
debye = 1 / np.sqrt(-e_over_eps * slope)


def poisson(_, y):
    return [y[1], -e_over_eps * debye ** 2 * net_charge(bulk_fermi, y[0])]


def reached_core(_, y):
    return y[0] - phi_core


reached_core.terminal = True
start = 1e-4
path = solve_ivp(poisson, (0, 60), [start, start], events=reached_core,
                 rtol=1e-9, atol=1e-12, max_step=0.05)
assert len(path.t_events[0]) == 1
assert abs(path.y_events[0][0][1] / debye / core_field - 1) < 1e-4
one_percent = np.interp(0.01 * phi_core, path.y[0], path.t)
layer_nm = (path.t_events[0][0] - one_percent) * debye * 1e7

# Site limit at flat band; electrostatics limits the equilibrated core.
assert flat_dilute > 1 > flat_shared > 0.99
assert core_total < 0.05
assert abs(phi_core - phi_dilute) < 1e-3

# Sizes of neglected effects.
phi_low, phi_high = barrier(segregation - 0.3), barrier(segregation + 0.3)
theta_low = core_fractions(phi_low, segregation - 0.3).sum()
theta_high = core_fractions(phi_high, segregation + 0.3).sum()
spacing = 1 / np.sqrt(core_total * site_density * core_width)
pair_energy = 4 * e_over_eps / (4 * np.pi * spacing)
neighbour = lattice_nm * 1e-7 / np.sqrt(2)
pair_full = 4 * e_over_eps / (4 * np.pi * neighbour)
core_n = carriers(bulk_fermi + phi_core)[0]
degeneracy_error = core_n / band_states / 2 ** 1.5
beta = 1.0e10  # rough cubic dielectric coefficient, V m^5 C^-3
polarization = const.epsilon_0 * permittivity * core_field * 100
nonlinear = beta * polarization ** 3 / (core_field * 100)
mobile_ti = acceptors * np.exp(phi_mobile / kt) / cell_density
assert mobile_ti < 1
full_acceptor_theta = cell_density / 2 / site_density


def show(label, values, unit="", form=".4g"):
    text = " ".join(format(float(v), form) for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


print("MODEL, order q = 0, 1, 2")
show("E_q/kT", model_energy)
show("weights x_q", x_model)
show("shared theta_q", theta)
show("enumerated theta_q, 6 sites", enumerated)
show("totals dilute, separate, shared",
     [x_model.sum(), separate.sum(), theta.sum()])
show("120 sites: formula counts", n_sites * theta)
show("120 sites: most probable counts", mode)
show("120 sites: entropy alone", entropy_mode)
print("SrTiO3 INPUTS (rough)")
show("temperature", temperature, "K")
show("kT", kt, "eV")
show("lattice constant", lattice_nm, "nm")
show("oxygen site density", site_density, "cm^-3")
show("gap", gap, "eV")
show("levels (+/0), (2+/+) above valence band",
     [level_plus_neutral, level_double_plus], "eV")
show("neutral formation energy", neutral_energy, "eV")
show("band states, each band", band_states, "cm^-3")
show("acceptor density", acceptors, "cm^-3")
show("relative permittivity", permittivity)
show("segregation energy gain", segregation, "eV")
show("core width", core_width * 1e7, "nm")
print("BULK")
show("Fermi level above valence band", bulk_fermi, "eV")
show("E_q", bulk_energy, "eV")
show("theta_q", bulk_theta, form=".3e")
show("electrons, holes", [bulk_n, bulk_p], "cm^-3", ".3e")
print("CORE AT FLAT BAND")
show("E_q", flat_energy, "eV")
show("dilute vacancies per site", flat_dilute)
show("shared vacancies per site", flat_shared, form=".6f")
print("CORE WITH SPACE CHARGE")
show("barrier potential", phi_core, "V", ".5f")
show("barrier with dilute law in core", phi_dilute, "V", ".5f")
show("theta_q", core_theta, form=".3e")
show("total occupation", core_total)
show("dilute/shared ratio there", 1 / (1 - core_total), form=".5f")
show("field at core edge", core_field * 1e-6, "MV/cm")
show("Debye length", debye * 1e7, "nm")
show("layer width to 1% of barrier", layer_nm, "nm")
print("NEGLECTED EFFECTS")
show("barrier, gain -0.3/+0.3 eV", [phi_low, phi_high], "V")
show("occupation, gain -0.3/+0.3 eV", [theta_low, theta_high])
show("mobile acceptors: barrier", phi_mobile, "V")
show("mobile acceptors: occupation", mobile_total)
show("mobile acceptors: core Ti-site fraction", mobile_ti)
show("frozen acceptors: vacancy spacing in core", spacing * 1e7, "nm")
show("pair repulsion at that spacing", pair_energy, "eV")
show("pair repulsion, neighbour sites", pair_full, "eV")
show("same, 8 neighbours", 8 * pair_full, "eV")
show("electron degeneracy error", degeneracy_error, form=".2e")
show("frozen acceptors: nonlinear field share", nonlinear, form=".2e")
show("occupation, acceptor on every Ti", full_acceptor_theta)
print("all assertions hold")
```

Running it gives:

```
MODEL, order q = 0, 1, 2
E_q/kT: 0 -0.5 -1
weights x_q: 1 3.297 2.718
shared theta_q: 0.1248 0.4114 0.3391
enumerated theta_q, 6 sites: 0.1248 0.4114 0.3391
totals dilute, separate, shared: 7.016 1.998 0.8752
120 sites: formula counts: 14.97 49.36 40.69
120 sites: most probable counts: 15 49 41
120 sites: entropy alone: 24 48 24
SrTiO3 INPUTS (rough)
temperature: 1000 K
kT: 0.08617 eV
lattice constant: 0.39 nm
oxygen site density: 5.057e+22 cm^-3
gap: 2.6 eV
levels (+/0), (2+/+) above valence band: 2.5 2.3 eV
neutral formation energy: 3.2 eV
band states, each band: 1e+21 cm^-3
acceptor density: 1e+19 cm^-3
relative permittivity: 90
segregation energy gain: 1.5 eV
core width: 0.8 nm
BULK
Fermi level above valence band: 1.197 eV
E_q: 3.2 1.897 0.7947 eV
theta_q: 7.459e-17 5.481e-10 9.886e-05
electrons, holes: 8.529e+13 9.241e+14 cm^-3
CORE AT FLAT BAND
E_q: 1.7 0.3973 -0.7053 eV
dilute vacancies per site: 3587
shared vacancies per site: 0.999721
CORE WITH SPACE CHARGE
barrier potential: 0.57451 V
barrier with dilute law in core: 0.57475 V
theta_q: 2.691e-09 2.516e-05 5.773e-03
total occupation: 0.005798
dilute/shared ratio there: 1.00583
field at core edge: 0.4625 MV/cm
Debye length: 4.63 nm
layer width to 1% of barrier: 30.31 nm
NEGLECTED EFFECTS
barrier, gain -0.3/+0.3 eV: 0.4311 0.7197 V
occupation, gain -0.3/+0.3 eV: 0.004958 0.006605
mobile acceptors: barrier: 0.4721 V
mobile acceptors: occupation: 0.05899
mobile acceptors: core Ti-site fraction: 0.142
frozen acceptors: vacancy spacing in core: 2.065 nm
pair repulsion at that spacing: 0.031 eV
pair repulsion, neighbour sites: 0.2321 eV
same, 8 neighbours: 1.857 eV
electron degeneracy error: 2.37e-05
frozen acceptors: nonlinear field share: 1.08e-02
occupation, acceptor on every Ti: 0.1667
all assertions hold
```
